# Finite-q loss function from a Liouville-Lanczos chain without empty states: test program

```python
# Result under test: the RPA loss function of a gapped crystal at finite q,
#   loss = -v(q) Im chi(z),  chi(z) = S1 * g(z)/z,  z = omega + i*eta,
#   g = 1/(z - b1^2/(z - b2^2/(z - ...))),
# with b_j from a Lanczos recursion that uses occupied orbitals only.
# For excitation energies filling [Emin, Emax]:
#   b_odd -> (Emax+Emin)/2,  b_even -> (Emax-Emin)/2.
# Model: square 2D layer, plane waves, v(Q) = 2 pi/|Q|, two electrons per cell.
# Internally Hartree atomic units; printed energies in eV.
import numpy as np
from scipy.constants import physical_constants as pc

EV = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10          # angstrom
a_ang, V0_ev, V1_ev, cut_ev = 4.0, 5.0, 4.0, 100.0
a = a_ang / BOHR
V0, V1, cutoff = V0_ev / EV, V1_ev / EV, cut_ev / EV
brec, area = 2 * np.pi / a, a * a
q_frac = np.array([0.25, 0.0])              # in units of 2 pi/a
q_abs = brec * np.linalg.norm(q_frac)
PAD = 10.0                                  # energy of unused padding slots

r5 = np.arange(-5, 6)
G_box = np.array([(i, j) for i in r5 for j in r5])
G_den = np.array([g for g in G_box if g @ g <= 5])
G_den = G_den[np.argsort((G_den**2).sum(1), kind="stable")]
v_coul = 2 * np.pi / (brec * np.linalg.norm(q_frac + G_den, axis=1))


def hamiltonian(kpts):
    """Plane waves with |k+G|^2/2 below the cutoff, padded to equal length."""
    kin = 0.5 * brec**2 * ((kpts[:, None] + G_box[None])**2).sum(-1)
    size = (kin <= cutoff).sum(1).max()
    order = np.argsort(kin, axis=1, kind="stable")[:, :size]
    kin = np.take_along_axis(kin, order, 1)
    keep = kin <= cutoff
    G = G_box[order]
    dx = abs(G[:, :, None, 0] - G[:, None, :, 0])
    dy = abs(G[:, :, None, 1] - G[:, None, :, 1])
    H = -0.5 * V0 * (dx + dy == 1) - 0.25 * V1 * ((dx == 1) & (dy == 1))
    H = H * (keep[:, :, None] & keep[:, None, :])
    i = np.arange(size)
    H[:, i, i] = np.where(keep, kin, PAD)
    return G, keep, H


def density_waves(table, G, keep, sign):
    """Components on G of exp(i*sign*Gd.r) u_k for each density wave Gd."""
    idx = G[:, :, None, :] - sign * G_den[None, None] + 9
    kk = np.arange(len(G))[:, None, None]
    return table[kk, idx[..., 0], idx[..., 1]] * keep[:, :, None]


class Crystal:
    def __init__(self, n):
        x = (np.arange(n) + 0.5) / n - 0.5
        self.k = np.array([(s, t) for s in x for t in x])
        self.nk = n * n
        G, keep, H = hamiltonian(self.k)
        e, c = np.linalg.eigh(H)
        self.ev = e[:, 0]
        self.table = np.zeros((self.nk, 19, 19))
        kk = np.arange(self.nk)[:, None]
        self.table[kk, G[..., 0] + 9, G[..., 1] + 9] = c[:, :, 0] * keep
        # at k+q only the occupied orbital enters the recursion
        Gq, keepq, self.H = hamiltonian(self.k + q_frac)
        self.occ = np.linalg.eigh(self.H)[1][:, :, 0] * keepq
        F = density_waves(self.table, Gq, keepq, 1)
        F = F - self.occ[:, :, None] * np.einsum("ki,kig->kg", self.occ, F)[:, None]
        self.F = np.ascontiguousarray(F.reshape(-1, len(G_den)))
        self.f = F[:, :, 0].copy()
        self.pref = 4 / (self.nk * area)

    def D(self, s):
        r = np.matmul(self.H, s[:, :, None])[:, :, 0] - self.ev[:, None] * s
        return r - self.occ * (self.occ * r).sum(1)[:, None]

    def M(self, s):
        induced = self.pref * v_coul * (s.ravel() @ self.F)
        return self.D(s) + (self.F @ induced).reshape(s.shape)

    def lanczos(self, sites):
        vec, image = self.f, self.D(self.f)
        norm2 = np.sum(vec * image)
        vec, image = vec / np.sqrt(norm2), image / np.sqrt(norm2)
        prev, b = np.zeros_like(vec), [0.0]
        for j in range(1, sites):
            new = image - b[-1] * prev
            new_image = self.M(new) if j % 2 else self.D(new)
            beta = np.sqrt(np.sum(new * new_image))
            prev, vec, image = vec, new / beta, new_image / beta
            b.append(beta)
        return self.pref * norm2, np.array(b[1:])


def limits(b, N):
    """Geometric means of odd and even bonds over the second half of N sites."""
    lo = (N // 4) * 2
    j = np.arange(lo, N)
    lb = np.log(b[j - 1])
    return np.exp(lb[j % 2 == 1].mean()), np.exp(lb[j % 2 == 0].mean())


def tail(z, bo, be):
    p = z * z - bo**2 + be**2
    root = np.sqrt(p * p - 4 * z * z * be**2)
    t1, t2 = (p + root) / (2 * z * be**2), (p - root) / (2 * z * be**2)
    return np.where(t1.imag < 0, t1, t2)


def g_over_z(z, b, N, extrapolate=False):
    z = np.asarray(z, complex)
    g = np.zeros_like(z)
    last = 0.0
    if extrapolate:
        bo, be = limits(b, N)
        g, last = tail(z, bo, be), be**2
    g = 1 / (z - last * g)
    for j in range(N - 1, 0, -1):
        g = 1 / (z - b[j - 1]**2 * g)
    return g / z


# ---------------- recursion on the main mesh ----------------
NMAX, n_mesh = 1600, 32
cry = Crystal(n_mesh)
S1, b = cry.lanczos(NMAX)
v0 = v_coul[0]
density = 2 / area
sum_ratio = S1 / (density * q_abs**2)
assert abs(sum_ratio - 1) < 0.01            # finite plane-wave basis


def loss(z, N, ext=False):
    return -v0 * S1 * g_over_z(z, b, N, ext).imag


# ---------------- independent road: all empty states + Dyson matrix ----------
channels = []
for sign in (1, -1):
    G, keep, H = hamiltonian(cry.k + sign * q_frac)
    e, c = np.linalg.eigh(H)
    A = np.matmul(c.transpose(0, 2, 1), density_waves(cry.table, G, keep, sign))
    gaps = e[:, 1:] - cry.ev[:, None]
    if sign == 1:
        real = e[:, 1:] < PAD - 1e-6
        Emin, Emax = gaps[real].min(), gaps[real].max()
        ind_gap = e[:, 1].min() - cry.ev.max()
    channels.append((sign, gaps.ravel(), A[:, 1:].reshape(-1, len(G_den))))
assert ind_gap > 0


def inverse_eps_sum(z, ng=len(G_den)):
    chi0 = np.zeros((ng, ng), complex)
    for sign, gap, A in channels:
        A = A[:, :ng]
        chi0 += 2 / (cry.nk * area) * (A.T @ (A / (sign * z - gap)[:, None]))
    chi = np.linalg.solve(np.eye(ng) - chi0 * v_coul[:ng], chi0)
    return 1 + v0 * chi[0, 0]


w_ev = np.arange(2.0, 40.001, 0.05)
w = w_ev / EV
etas_ev = [2.0, 1.0, 0.5]
ref = {h: loss(w + 1j * h / EV, NMAX) for h in etas_ev}
probe = np.array([4, 6, 8, 10, 12, 15, 20, 25, 30, 38.0])
by_sum = np.array([-inverse_eps_sum(x / EV + 0.5j / EV).imag for x in probe])
by_chain = loss(probe / EV + 0.5j / EV, NMAX)
dev_sum = abs(by_sum - by_chain).max()
assert dev_sum < 1e-5 * ref[0.5].max()

# static limit and parity of the chain length
z_static = np.array([0.01j / EV])
static = {N: 1 + v0 * S1 * g_over_z(z_static, b, N)[0].real for N in (40, 41, NMAX)}
static_sum = inverse_eps_sum(z_static[0]).real
assert abs(static[NMAX] - static_sum) < 1e-5
assert abs(static[41] - static_sum) > 10 * abs(static[40] - static_sum)

# ---------------- coefficient asymptotics ----------------
bo, be = limits(b, 800)
assert bo > be
assert abs((bo + be) / Emax - 1) < 0.06     # few mesh states lie at the top edge
assert abs((bo - be) / Emin - 1) < 0.20     # small difference of large numbers
window = b[399:799]
scatter = np.std(np.log(window[0::2])), np.std(np.log(window[1::2]))

# closed tail against an explicit periodic chain
zt = w[::40] + 0.5j / EV
explicit = np.zeros_like(zt)
for _ in range(10000):
    explicit = 1 / (zt - bo**2 / (zt - be**2 * explicit))
assert np.allclose(explicit, tail(zt, bo, be), rtol=1e-8)

# ---------------- rigorous truncation bound and decay rate ----------------
weighted = cry.F * np.sqrt(v_coul)
K_norm = cry.pref * np.linalg.eigvalsh(weighted.T @ weighted).max()


def bernstein(z, lo2, hi2):
    half = (hi2 - lo2) / 2
    s = (z * z - (hi2 + lo2) / 2) / half
    root = np.sqrt(s - 1) * np.sqrt(s + 1)
    rho = abs(s + root)
    return np.maximum(rho, 1 / rho), half * abs(root)


tightest = 0.0
for h in etas_ev:
    z = w + 1j * h / EV
    rho, scale = bernstein(z, Emin**2, Emax * (Emax + K_norm))
    full = g_over_z(z, b, NMAX)
    for N in (40, 100, 200, 400):
        bound = 4 * rho**(-N) / (scale * (1 - 1 / rho))
        err = abs(g_over_z(z, b, N) - full)
        assert np.all(err <= bound + 1e-8 * abs(full).max())
        if h == 0.5:
            tightest = max(tightest, (err / bound).max())

i_peak = ref[1.0].argmax()
zp = np.array([w[i_peak] + 1j / EV])
Ns = np.arange(200, 801, 20)
full = g_over_z(zp, b, NMAX)[0]
errs = [abs(g_over_z(zp, b, N)[0] - full) for N in Ns]
rate = -np.polyfit(Ns, np.log(errs), 1)[0]
rate_theory = np.log(bernstein(zp, Emin**2, Emax**2)[0][0])
assert abs(rate / rate_theory - 1) < 0.10   # finite window, edges from the mesh

# ---------------- chain length needed for 1 % of the peak ----------------
scan = np.arange(20, 1201, 20)
needed = {}
for h in etas_ev:
    for ext in (False, True):
        er = np.array([abs(loss(w + 1j * h / EV, N, ext) - ref[h]).max() for N in scan])
        bad = scan[er > 0.01 * ref[h].max()]
        needed[h, ext] = bad[-1] + 20 if len(bad) else scan[0]
        assert needed[h, ext] <= scan[-1]
assert 2.5 < needed[0.5, False] / needed[2.0, False] < 7
assert needed[0.5, True] <= needed[0.5, False]

err200 = [abs(loss(w + 0.5j / EV, 200, x) - ref[0.5]).max() / ref[0.5].max()
          for x in (False, True)]
assert err200[1] < err200[0]
variation = [abs(np.diff(loss(w + 0.05j / EV, 400, x))).sum() for x in (False, True)]
assert variation[1] < variation[0]

# ---------------- k-mesh error at each broadening ----------------
small = Crystal(16)
S1s, bs = small.lanczos(800)
mesh_err = {}
for h in etas_ev:
    other = -v0 * S1s * g_over_z(w + 1j * h / EV, bs, 800).imag
    mesh_err[h] = abs(other - ref[h]).max() / ref[h].max()
assert mesh_err[0.5] > mesh_err[2.0]

# ---------------- report ----------------
print(f"lattice constant {a_ang:.1f} angstrom; V0 {V0_ev:.1f} eV; V1 {V1_ev:.1f} eV")
print(f"plane-wave cutoff {cut_ev:.0f} eV; k mesh {n_mesh} x {n_mesh}")
print(f"q = {q_abs / BOHR:.4f} 1/angstrom = {q_abs:.4f} 1/bohr")
print(f"density waves kept: {len(G_den)}; longest chain: {NMAX} sites")
print(f"plane waves per k point, at most: {cry.H.shape[1]}")
print(f"indirect gap of the bands on the mesh: {ind_gap * EV:.3f} eV")
print(f"pair energies at this q: Emin {Emin * EV:.3f} eV, Emax {Emax * EV:.3f} eV")
print(f"S1/(n q^2), f-sum rule ratio: {sum_ratio:.6f}")
print(f"sqrt(v n q^2), free-layer plasmon energy: {np.sqrt(v0*density)*q_abs*EV:.3f} eV")
print("b1..b8 (eV):", " ".join(f"{x * EV:.2f}" for x in b[:8]))
print("b401..b406 (eV):", " ".join(f"{x * EV:.2f}" for x in b[400:406]))
print(f"geometric means, bonds 400-799: odd {bo*EV:.3f} eV, even {be*EV:.3f} eV")
print(f"their sum {(bo+be)*EV:.3f} eV, difference {(bo-be)*EV:.3f} eV")
print(f"relative scatter of the two sets: {scatter[1]:.4f} (odd), {scatter[0]:.4f} (even)")
print("energy (eV) | loss by chain | loss by empty-state sum, eta 0.5 eV")
for x, c1, c2 in zip(probe, by_chain, by_sum):
    print(f"  {x:5.1f}  {c1:.6f}  {c2:.6f}")
print(f"largest difference of the two: {dev_sum:.1e}")
for h in etas_ev:
    print(f"eta {h:.1f} eV: loss peak {ref[h].max():.4f} at {w_ev[ref[h].argmax()]:.2f} eV")
zpk = w[ref[0.5].argmax()] + 0.5j / EV
for ng in (1, 13, 21):
    print(f"loss at the eta 0.5 eV peak with {ng} density waves: "
          f"{-inverse_eps_sum(zpk, ng).imag:.5f}")
print(f"static 1/eps: chain {static[NMAX]:.6f}, empty-state sum {static_sum:.6f}")
print(f"same at z = 0.01i eV: 40 sites {static[40]:.5f}, 41 sites {static[41]:.3f}")
print(f"norm of K: {K_norm * EV:.3f} eV")
print(f"largest error/bound ratio, eta 0.5 eV: {tightest:.3f}")
print(f"decay per site at {w_ev[i_peak]:.2f} eV, eta 1 eV: "
      f"measured {rate:.5f}, theory {rate_theory:.5f}")
for h in etas_ev:
    print(f"eta {h:.1f} eV: sites for 1 % error: {needed[h, False]} truncated, "
          f"{needed[h, True]} extrapolated")
print(f"200 sites, eta 0.5 eV, max error/peak: {err200[0]:.4f} truncated, "
      f"{err200[1]:.4f} extrapolated")
print(f"400 sites, eta 0.05 eV, total variation of loss: {variation[0]:.2f} truncated, "
      f"{variation[1]:.2f} extrapolated")
for h in etas_ev:
    print(f"eta {h:.1f} eV: max change/peak, 16 x 16 against 32 x 32 mesh: {mesh_err[h]:.5f}")
print("success")
```

Output:

```
lattice constant 4.0 angstrom; V0 5.0 eV; V1 4.0 eV
plane-wave cutoff 100 eV; k mesh 32 x 32
q = 0.3927 1/angstrom = 0.2078 1/bohr
density waves kept: 21; longest chain: 1600 sites
plane waves per k point, at most: 37
indirect gap of the bands on the mesh: 6.182 eV
pair energies at this q: Emin 6.349 eV, Emax 104.864 eV
S1/(n q^2), f-sum rule ratio: 1.000102
sqrt(v n q^2), free-layer plasmon energy: 5.817 eV
b1..b8 (eV): 17.52 19.67 43.51 48.32 60.92 49.06 55.56 45.99
b401..b406 (eV): 55.59 49.48 55.09 48.88 55.25 48.54
geometric means, bonds 400-799: odd 55.351 eV, even 48.998 eV
their sum 104.349 eV, difference 6.352 eV
relative scatter of the two sets: 0.0084 (odd), 0.0103 (even)
energy (eV) | loss by chain | loss by empty-state sum, eta 0.5 eV
    4.0  0.009481  0.009481
    6.0  0.032538  0.032538
    8.0  0.237809  0.237809
   10.0  0.267864  0.267864
   12.0  0.284965  0.284965
   15.0  0.273958  0.273958
   20.0  0.082475  0.082475
   25.0  0.030905  0.030905
   30.0  0.014218  0.014218
   38.0  0.003855  0.003855
largest difference of the two: 2.7e-07
eta 2.0 eV: loss peak 0.2850 at 13.10 eV
eta 1.0 eV: loss peak 0.4058 at 12.95 eV
eta 0.5 eV: loss peak 0.5650 at 12.85 eV
loss at the eta 0.5 eV peak with 1 density waves: 0.19094
loss at the eta 0.5 eV peak with 13 density waves: 0.56567
loss at the eta 0.5 eV peak with 21 density waves: 0.56496
static 1/eps: chain 0.808005, empty-state sum 0.808005
same at z = 0.01i eV: 40 sites 0.80846, 41 sites -844.486
norm of K: 29.331 eV
largest error/bound ratio, eta 0.5 eV: 0.100
decay per site at 12.95 eV, eta 1 eV: measured 0.02229, theory 0.02202
eta 2.0 eV: sites for 1 % error: 120 truncated, 80 extrapolated
eta 1.0 eV: sites for 1 % error: 220 truncated, 140 extrapolated
eta 0.5 eV: sites for 1 % error: 440 truncated, 240 extrapolated
200 sites, eta 0.5 eV, max error/peak: 0.1280 truncated, 0.0161 extrapolated
400 sites, eta 0.05 eV, total variation of loss: 42.76 truncated, 3.79 extrapolated
eta 2.0 eV: max change/peak, 16 x 16 against 32 x 32 mesh: 0.00007
eta 1.0 eV: max change/peak, 16 x 16 against 32 x 32 mesh: 0.00218
eta 0.5 eV: max change/peak, 16 x 16 against 32 x 32 mesh: 0.01999
success
```
